# Van der Waals attraction between a flat-lying rod residue and a wafer: verification in Python

```python
"""
Result under test: a rod of radius R parallel to a flat wafer at gap d << R
is attracted, without retardation, by the force per length
    F/L = A sqrt(2 R) / (16 d^(5/2)),      A = Hamaker constant.
Pairwise addition gives, at any gap,
    W/L = -A R^2 / (6 [d (d + 2R)]^(3/2)),
    F/L =  A R^2 (d + R) / (2 [d (d + 2R)]^(5/2)).
Lengths are in nm and energies in eV unless a name says otherwise.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_bvp

E_CHARGE = sc.elementary_charge
HBAR_C = sc.hbar * sc.c / E_CHARGE * 1e9        # eV nm
LINE_UNIT = E_CHARGE * 1e18 * 1e3               # eV/nm^2 -> mN/m = nN/um
PRESSURE_UNIT = E_CHARGE * 1e27 * 1e-6          # eV/nm^3 -> MPa


def force_leading(A, R, d):
    return A * np.sqrt(2 * R) / (16 * d**2.5)


def energy_leading(A, R, d):
    return -A * np.sqrt(2 * R) / (24 * d**1.5)


def force_closed(A, R, d):
    return A * R**2 * (d + R) / (2 * (d * (d + 2 * R))**2.5)


def energy_closed(A, R, d):
    return -A * R**2 / (6 * (d * (d + 2 * R))**1.5)


def section_integral(R, d, power):
    """Integral of height^(-power) over the circular section, by quadrature."""
    def integrand(angle):
        height = d + 2 * R * np.sin(angle / 2)**2
        return 2 * R**2 * np.sin(angle)**2 / height**power
    split = min(1.5, 4 * np.sqrt(2 * d / R))
    return sum(quad(integrand, a, b, epsabs=0, epsrel=1e-10, limit=300)[0]
               for a, b in ((0, split), (split, np.pi)))


def force_summed(A, R, d):
    return A / (2 * np.pi) * section_integral(R, d, 4)


def energy_summed(A, R, d):
    return -A / (6 * np.pi) * section_integral(R, d, 3)


# Sum of r^-6 over the half-space below an atom at height z
z_atom = 0.7
atom_sum = quad(lambda s: quad(lambda r: 2 * np.pi * r / (s * s + r * r)**3,
                               0, np.inf)[0], z_atom, np.inf)[0]
assert abs(atom_sum / (np.pi / (6 * z_atom**3)) - 1) < 1e-6

# Auxiliary section integral J(h)
h_test, R_test = 1.3, 1.0
J_number = quad(lambda a: R_test**2 * np.cos(a)**2
                / (h_test + R_test * np.sin(a)), -np.pi / 2, np.pi / 2)[0]
J_formula = np.pi * (h_test - np.sqrt(h_test**2 - R_test**2))
assert abs(J_number / J_formula - 1) < 1e-9

# Closed forms against direct sums, and force against slope of summed energy
for gap in (1e-3, 0.02, 0.5, 5.0):
    assert abs(force_summed(1, 1, gap) / force_closed(1, 1, gap) - 1) < 1e-7
    assert abs(energy_summed(1, 1, gap) / energy_closed(1, 1, gap) - 1) < 1e-7
    step = 1e-3 * gap
    slope = (energy_summed(1, 1, gap + step)
             - energy_summed(1, 1, gap - step)) / (2 * step)
    assert abs(slope / force_closed(1, 1, gap) - 1) < 2e-5


def local_exponent(gap):
    ratio = force_summed(1, 1, gap * 1.01) / force_summed(1, 1, gap / 1.01)
    return np.log(ratio) / (2 * np.log(1.01))


exponent_near = local_exponent(1e-3)
exponent_far = local_exponent(1e3)
assert abs(exponent_near + 2.5) < 1e-3
assert abs(exponent_far + 4) < 1e-2
small = 1e-3
first_coefficient = (force_summed(1, 1, small)
                     / force_leading(1, 1, small) - 1) / small
assert abs(first_coefficient + 0.25) < 1e-3     # next order is about 2e-4
assert abs(energy_summed(1, 1, 1e-4) / energy_leading(1, 1, 1e-4) - 1) < 1e-3


def strip_share(R, d):
    """Share of summed force from vertical columns with |x| < sqrt(2 R d)."""
    def column(angle):
        half = R * np.cos(angle)
        bottom = d + 2 * R * np.sin(angle / 2)**2
        return (bottom**-3 - (bottom + 2 * half)**-3) * half
    edge = np.arcsin(np.sqrt(2 * d / R))
    inner = quad(column, 0, edge, epsabs=0, limit=200)[0]
    middle = min(6 * edge, 1.5)
    outer = (quad(column, edge, middle, epsabs=0, limit=200)[0]
             + quad(column, middle, np.pi / 2, epsabs=0, limit=200)[0])
    return inner / (inner + outer)


share_limit = 0.5 + 4 / (3 * np.pi)
assert abs(strip_share(1.0, 1e-4) - share_limit) < 1e-3

# Strip construction: flat-face pressure summed over local gaps
nodes, weights = np.polynomial.legendre.leggauss(60)
strip_angles = (nodes + 1) * np.pi / 4
strip_weights = weights * np.pi / 4


def strips(pressure, R, d):
    local_gaps = d / np.cos(strip_angles)**2
    values = np.array([pressure(D) for D in local_gaps])
    return 2 * np.sqrt(2 * R * d) * np.sum(
        strip_weights * values / np.cos(strip_angles)**2)


assert abs(strips(lambda D: 1 / (6 * np.pi * D**3), 50, 1)
           / force_leading(1, 50, 1) - 1) < 1e-9

# Continuum theory: one ultraviolet oscillator per material
UV_ENERGY = 12.0
EPS_ROD, EPS_OXIDE, EPS_WATER = 2.4, 2.1, 1.78


def oscillator(eps_optical):
    return lambda x: 1 + (eps_optical - 1) / (1 + (x / UV_ENERGY)**2)


rod, oxide, water = map(oscillator, (EPS_ROD, EPS_OXIDE, EPS_WATER))
u_nodes, u_weights = np.polynomial.laguerre.laggauss(40)


def continuum_pressure(D, eps1, eps2, eps3, hbar_c):
    """Attractive pressure from the integral over imaginary frequency."""
    scale = 1 / (1 / UV_ENERGY + 2 * D / hbar_c)
    t = (nodes + 1) / 2
    x = (scale * t / (1 - t))[:, None]
    dx = (weights / 2 * scale / (1 - t)**2)[:, None]
    e1, e2, e3 = eps1(x), eps2(x), eps3(x)
    k_min = np.sqrt(e3) * x / hbar_c
    k3 = k_min + u_nodes[None, :] / (2 * D)
    k1 = np.sqrt(k3**2 + (e1 - e3) * (x / hbar_c)**2)
    k2 = np.sqrt(k3**2 + (e2 - e3) * (x / hbar_c)**2)
    tm = ((e1 * k3 - e3 * k1) / (e1 * k3 + e3 * k1)
          * (e2 * k3 - e3 * k2) / (e2 * k3 + e3 * k2))
    te = (k3 - k1) / (k3 + k1) * (k3 - k2) / (k3 + k2)
    decay = np.exp(-2 * k_min * D)
    full = np.exp(-2 * k3 * D)
    modes = sum(r * decay / (1 - r * full) for r in (tm, te))
    return np.sum(dx * u_weights[None, :] * k3**2 * modes) / (
        2 * D * 2 * np.pi**2)


# Ideal-metal limit tests the retarded code
metal = lambda x: 1e10 + 0 * x
vacuum = lambda x: 1 + 0 * x
metal_pressure = continuum_pressure(1000.0, metal, metal, vacuum, HBAR_C)
assert abs(metal_pressure / (np.pi**2 * HBAR_C / (240 * 1000.0**4)) - 1) < 3e-3


def contrast_product(x):
    return ((rod(x) - water(x)) / (rod(x) + water(x))
            * (oxide(x) - water(x)) / (oxide(x) + water(x)))


A_uv = 3 / (4 * np.pi) * quad(
    lambda x: sum(contrast_product(x)**n / n**3 for n in range(1, 6)),
    0, np.inf)[0]

# Example: polymer-like rod, oxide-covered wafer, dilute aqueous liquid
A, R, d, L, T = 0.05, 50.0, 1.0, 1000.0, 300.0
oxide_thickness = 100.0
kT = sc.k * T / E_CHARGE
F = force_leading(A, R, d)
F_closed = force_closed(A, R, d)
W = energy_leading(A, R, d) * L

instant = strips(lambda D: continuum_pressure(D, rod, oxide, water, 1e12), R, d)
assert abs(instant / force_leading(A_uv, R, d) - 1) < 1e-3
delayed = strips(lambda D: continuum_pressure(D, rod, oxide, water, HBAR_C), R, d)
retardation_loss = 1 - delayed / instant
assert 0 < retardation_loss < 0.5

# Zero-frequency part of A, with static permittivities
eps_static_rod, eps_static_oxide, eps_static_water = 2.5, 4.0, 80.0
static_product = ((eps_static_rod - eps_static_water)
                  / (eps_static_rod + eps_static_water)
                  * (eps_static_oxide - eps_static_water)
                  / (eps_static_oxide + eps_static_water))
A_zero = 0.75 * kT * sum(static_product**n / n**3 for n in range(1, 200))
assert 0.5 < (A_uv + A_zero) / A < 2

# Double layer: 1:1 salt, equal surface potentials when isolated
salt_mM, potential_mV, modulus_GPa = 1.0, 25.0, 3.0
n_salt = salt_mM * sc.N_A * 1e-27               # ions of each sign per nm^3
e2_over_eps = E_CHARGE / (sc.epsilon_0 * eps_static_water) * 1e9
kappa = np.sqrt(2 * n_salt * e2_over_eps / kT)
y_surface = potential_mV * 1e-3 / kT
charge_density = 2 * n_salt * y_surface / kappa  # charges per nm^2


def pressure_fixed_potential(D):
    y_middle = y_surface / np.cosh(min(kappa * D / 2, 300.0))
    return n_salt * kT * y_middle**2


def pressure_fixed_charge(D):
    return 2 * kT * (np.hypot(n_salt, charge_density / D) - n_salt)


def poisson_boltzmann_pressure(D, fixed_charge):
    wall_slope = kappa**2 * charge_density / (2 * n_salt)

    def equation(x, y):
        return np.vstack((y[1], kappa**2 * np.sinh(y[0])))

    def boundary(middle, wall):
        miss = wall[1] - wall_slope if fixed_charge else wall[0] - y_surface
        return np.array([middle[1], miss])
    mesh = np.linspace(0, D / 2, 30)
    guess = np.zeros((2, mesh.size))
    guess[0] = (np.arcsinh(charge_density / (D * n_salt))
                if fixed_charge else y_surface)
    solution = solve_bvp(equation, boundary, mesh, guess, tol=1e-6)
    assert solution.success
    return 2 * n_salt * kT * (np.cosh(solution.y[0, 0]) - 1)


# The fixed-potential estimate is linearised, hence the wider tolerance
assert abs(pressure_fixed_potential(d)
           / poisson_boltzmann_pressure(d, False) - 1) < 0.15
assert abs(pressure_fixed_charge(d)
           / poisson_boltzmann_pressure(d, True) - 1) < 0.05
repulsion_potential = strips(pressure_fixed_potential, R, d)
repulsion_charge = strips(pressure_fixed_charge, R, d)

print("TESTS")
print(f"summed force, local exponent at d/R=0.001: {exponent_near:.4f}")
print(f"summed force, local exponent at d/R=1000: {exponent_far:.3f}")
print(f"first correction, coefficient of d/R: {first_coefficient:.4f}")
print(f"limiting share from |x|<sqrt(2Rd): {share_limit:.4f}")
print("EXAMPLE INPUTS")
print(f"Hamaker constant A: {A:.2f} eV = {A * E_CHARGE * 1e21:.2f} zJ")
print(f"rod radius R: {R:.0f} nm; length L: {L:.0f} nm; gap d: {d:.1f} nm")
print(f"temperature: {T:.0f} K; thermal energy kT: {kT:.5f} eV")
print("EXAMPLE RESULTS")
print(f"strip half-width sqrt(2Rd): {np.sqrt(2 * R * d):.2f} nm")
print(f"share of summed force in strip: {strip_share(R, d):.4f}")
print(f"flat-face pressure at d: {A / (6*np.pi*d**3) * PRESSURE_UNIT:.4f} MPa")
print(f"F/L, leading law: {F:.5f} eV/nm^2 = {F * LINE_UNIT:.3f} nN/um")
print(f"F/L, all-gap formula: {F_closed * LINE_UNIT:.3f} nN/um")
print(f"total force on rod: {F * LINE_UNIT * L / 1000:.3f} nN")
print(f"adhesion energy, leading law: {W:.2f} eV = {W / kT:.0f} kT")
print("GAP TABLE: d (nm), leading F/L, all-gap F/L (nN/um), ratio")
for gap in (0.5, 1.0, 2.0, 5.0, 10.0, 50.0):
    lead = force_leading(A, R, gap) * LINE_UNIT
    closed = force_closed(A, R, gap) * LINE_UNIT
    print(f"{gap:5.1f}  {lead:.5f}  {closed:.5f}  {closed / lead:.4f}")
print("NEGLECTED EFFECTS")
print(f"finite d/R lowers force by: {100 * (1 - F_closed / F):.2f} %")
deep = force_closed(A, R, d + oxide_thickness) / F_closed
print(f"oxide thickness: {oxide_thickness:.0f} nm")
print(f"force share from below that depth: {100 * deep:.5f} %")
print(f"optical permittivities rod, oxide, water: "
      f"{EPS_ROD}, {EPS_OXIDE}, {EPS_WATER}")
print(f"oscillator energy: {UV_ENERGY:.0f} eV")
print(f"static permittivities rod, oxide, water: "
      f"{eps_static_rod}, {eps_static_oxide}, {eps_static_water}")
print(f"model A, ultraviolet part: {A_uv:.4f} eV")
print(f"model A, zero-frequency part: {A_zero:.4f} eV")
print(f"model A, sum: {A_uv + A_zero:.4f} eV")
print(f"retardation lowers ultraviolet force by: {100*retardation_loss:.1f} %")
print(f"full salt screening would lower model A by: "
      f"{100 * A_zero / (A_uv + A_zero):.0f} %")
print(f"salt: {salt_mM:.0f} mM; isolated potential: {potential_mV:.0f} mV")
print(f"Debye length: {1 / kappa:.2f} nm")
print(f"surface charge: {charge_density * E_CHARGE * 1e20:.3f} uC/cm2")
print(f"repulsion, fixed potential: {repulsion_potential*LINE_UNIT:.3f} nN/um")
print(f"  relative to attraction: {100 * repulsion_potential / F:.1f} %")
print(f"repulsion, fixed charge: {repulsion_charge * LINE_UNIT:.2f} nN/um")
print(f"  relative to attraction: {100 * repulsion_charge / F:.0f} %")
print(f"rod elastic modulus E: {modulus_GPa:.0f} GPa")
print(f"elastic length F/(L E): {F * LINE_UNIT / modulus_GPa * 1e-3:.5f} nm")
print(f"force ratio if gap is 1.2 d: {force_leading(A, R, 1.2*d) / F:.3f}")
print("done: every assertion held")
```

Output:

```
TESTS
summed force, local exponent at d/R=0.001: -2.5003
summed force, local exponent at d/R=1000: -3.996
first correction, coefficient of d/R: -0.2502
limiting share from |x|<sqrt(2Rd): 0.9244
EXAMPLE INPUTS
Hamaker constant A: 0.05 eV = 8.01 zJ
rod radius R: 50 nm; length L: 1000 nm; gap d: 1.0 nm
temperature: 300 K; thermal energy kT: 0.02585 eV
EXAMPLE RESULTS
strip half-width sqrt(2Rd): 10.00 nm
share of summed force in strip: 0.9277
flat-face pressure at d: 0.4250 MPa
F/L, leading law: 0.03125 eV/nm^2 = 5.007 nN/um
F/L, all-gap formula: 4.981 nN/um
total force on rod: 5.007 nN
adhesion energy, leading law: -20.83 eV = -806 kT
GAP TABLE: d (nm), leading F/L, all-gap F/L (nN/um), ratio
  0.5  28.32275  28.25151  0.9975
  1.0  5.00680  4.98147  0.9949
  2.0  0.88509  0.87603  0.9898
  5.0  0.08956  0.08721  0.9737
 10.0  0.01583  0.01497  0.9456
 50.0  0.00028  0.00021  0.7258
NEGLECTED EFFECTS
finite d/R lowers force by: 0.51 %
oxide thickness: 100 nm
force share from below that depth: 0.00052 %
optical permittivities rod, oxide, water: 2.4, 2.1, 1.78
oscillator energy: 12 eV
static permittivities rod, oxide, water: 2.5, 4.0, 80.0
model A, ultraviolet part: 0.0391 eV
model A, zero-frequency part: 0.0190 eV
model A, sum: 0.0581 eV
retardation lowers ultraviolet force by: 1.9 %
full salt screening would lower model A by: 33 %
salt: 1 mM; isolated potential: 25 mV
Debye length: 9.74 nm
surface charge: 0.182 uC/cm2
repulsion, fixed potential: 0.190 nN/um
  relative to attraction: 3.8 %
repulsion, fixed charge: 2.23 nN/um
  relative to attraction: 45 %
rod elastic modulus E: 3 GPa
elastic length F/(L E): 0.00167 nm
force ratio if gap is 1.2 d: 0.634
done: every assertion held
```
